# Saturation Velocity from Momentum and Energy Balance with Optical Phonons: test program

```python
"""
Result under test: saturation velocity of electrons that emit and absorb
optical phonons with complete loss of direction,
    v_s = sqrt((hw/m) * tanh(hw/(2 k T))),
hw = phonon energy, m = band mass, T = lattice temperature.
It uses the closure <p_x w> = m <v_x> <w>, w = scattering rate per unit of
(N+1) or N, N = phonon occupation. For w proportional to sqrt(energy),
kinetic theory multiplies v_s by sqrt(8/(3 pi)).
The Monte Carlo simulation uses energy unit hw, mass unit m, and rate unit w1,
where w(E) = w1 sqrt(E/hw). Its field is phi = e F/(w1 sqrt(m hw)).
Elastic scattering, when present, has the rate b*w(E).
"""
import numpy as np
import sympy as sp
from scipy import constants as const


def occupation(phonon_energy, temperature):
    return 1 / np.expm1(phonon_energy / (const.k * temperature))


def simulate(phi, occ, steps, burn, seed, alpha=0.0, elastic=0.0,
             energy_top=None, constant_rate=False, threshold=np.inf,
             particles=4000):
    """Free flights and collisions; null events make the total rate constant.

    States just before all events, null ones included, sample the time average.
    The band obeys E(1 + alpha E) = p^2/2.
    """
    rng = np.random.default_rng(seed)

    def final_states(energy):
        if constant_rate:
            return 1.0 * (energy > 0)
        energy = np.maximum(energy, 0.0)
        if alpha == 0:
            return np.sqrt(energy)
        return np.sqrt(energy * (1 + alpha * energy)) * (1 + 2 * alpha * energy)

    if energy_top is None:
        energy_top = 12 * phi**2 + 15
    total_rate = (2 * occ + 1 + elastic) * float(final_states(energy_top))
    start = phi**2
    p_squared = 2 * start * (1 + alpha * start)
    cosine = rng.uniform(-1, 1, particles)
    px = np.sqrt(p_squared) * cosine
    perp2 = p_squared * (1 - cosine**2)
    sums = np.zeros(8)
    for step in range(steps):
        px += phi * rng.standard_exponential(particles) / total_rate
        energy = 0.5 * (px * px + perp2)
        if alpha:
            energy = 2 * energy / (1 + np.sqrt(1 + 4 * alpha * energy))
        emit = (occ + 1) * final_states(energy - 1)
        absorb = occ * final_states(energy + 1)
        inelastic = emit + absorb
        scatter = inelastic
        if elastic:
            scatter = inelastic + elastic * final_states(energy)
        if step >= burn:
            velocity = px / (1 + 2 * alpha * energy) if alpha else px
            sums += (velocity.mean(), energy.mean(), (energy**2).mean(),
                     emit.mean() - absorb.mean(), scatter.mean(),
                     (px * scatter).mean(), (energy > threshold).mean(),
                     (scatter > total_rate * (1 + 1e-12)).mean())
        draw = rng.random(particles) * total_rate
        hit = np.nonzero(draw < scatter)[0]
        chosen = draw[hit]
        change = np.where(chosen < emit[hit], -1.0,
                          np.where(chosen < inelastic[hit], 1.0, 0.0))
        new_energy = energy[hit] + change
        p_squared = 2 * new_energy * (1 + alpha * new_energy)
        cosine = rng.uniform(-1, 1, hit.size)
        px[hit] = np.sqrt(p_squared) * cosine
        perp2[hit] = p_squared * (1 - cosine**2)
    names = ("v", "energy", "energy2", "net_loss", "rate", "p_loss",
             "tail", "overflow")
    result = dict(zip(names, sums / (steps - burn)))
    result["last_energy"] = energy.mean()
    result["time"] = steps / total_rate
    assert result["overflow"] < 1e-4
    return result


def close(value, reference, tolerance):
    return abs(value / reference - 1) < tolerance


# Round model parameters. The phonon energy and mass are roughly those of
# silicon. The rate constant w1 is over three times the value of about 6e12 1/s
# that usual silicon intervalley couplings give, so electrons heat much less
# here than in silicon at the same field.
meV = 1e-3 * const.e
hw = 60 * meV
mass_ratio = 0.3
mass = mass_ratio * const.m_e
w1 = 2e13
T = 300.0
N = occupation(hw, T)
c = 2 * N + 1
v_unit = np.sqrt(hw / mass)
to_cm = 100.0


def v_balance(temperature):
    return v_unit * np.sqrt(np.tanh(hw / (2 * const.k * temperature)))


# Phonon factor from an explicit sum over oscillator levels.
for temperature in (77.0, 300.0, 500.0):
    levels = np.arange(400)
    weights = np.exp(-levels * hw / (const.k * temperature))
    mean_level = (levels * weights).sum() / weights.sum()
    assert close(1 / (2 * mean_level + 1),
                 np.tanh(hw / (2 * const.k * temperature)), 1e-10)

# Correlation factor: density of states sqrt(x), rate sqrt(x),
# isotropic part exp(-x), drift part proportional to exp(-x).
x = sp.symbols("x", positive=True)
mean_rate = (sp.integrate(x * sp.exp(-x), (x, 0, sp.oo))
             / sp.integrate(sp.sqrt(x) * sp.exp(-x), (x, 0, sp.oo)))
drift_rate = (sp.integrate(x**sp.Rational(3, 2) * sp.exp(-x), (x, 0, sp.oo))
              / sp.integrate(x * sp.exp(-x), (x, 0, sp.oo)))
R_symbolic = sp.simplify(mean_rate / drift_rate)
assert sp.simplify(R_symbolic - sp.Rational(8, 3) / sp.pi) == 0
R = float(R_symbolic)

# High-field simulations. Tolerances cover sampling noise near one percent
# and finite-field corrections of a few percent, of order 1/phi^2.
phi_high = 8.0
high = {}
for seed, temperature in enumerate((77.0, 300.0, 500.0), start=11):
    run = simulate(phi_high, occupation(hw, temperature), 3700, 1200, seed)
    high[temperature] = run
    assert close(run["v"] * v_unit, np.sqrt(R) * v_balance(temperature), 0.05)
    assert close(run["p_loss"], phi_high, 0.04)
    assert close(run["net_loss"], phi_high * run["v"], 0.04)
main = high[300.0]
R_simulated = main["v"] * main["rate"] / main["p_loss"]
assert close(R_simulated, R, 0.06)
Te_high = 2 * phi_high**2 / (3 * c)
assert close(main["energy"], 1.5 * Te_high, 0.07)
shape = main["energy2"] / main["energy"]**2
assert close(shape, 5 / 3, 0.06)

# Elastic scattering adds to momentum loss only.
b = 0.25
elastic_run = simulate(phi_high, N, 3700, 1200, 21, elastic=b)
elastic_formula = np.sqrt(R / (c + b))
assert close(elastic_run["v"], elastic_formula, 0.05)

# A rate that does not rise with energy gives runaway, not saturation.
phi_run = 2.0
runaway = simulate(phi_run, N, 1500, 200, 31, constant_rate=True)
growth = (runaway["last_energy"] - phi_run**2) / runaway["time"]
growth_formula = phi_run**2 / c - 1
assert close(growth, growth_formula, 0.08)
assert close(runaway["v"], phi_run / c, 0.06)

# Worked example at finite fields, parabolic and nonparabolic bands.
field_unit = w1 * np.sqrt(mass * hw) / const.e
alpha_per_eV = 0.5
alpha = alpha_per_eV * hw / const.e
gap_eV = 1.1
threshold = gap_eV * const.e / hw
fields = (50, 100, 200)
parabolic, bent = {}, {}
for field in fields:
    phi = field * 1e5 / field_unit
    parabolic[field] = simulate(phi, N, 2500, 500, 40 + field,
                                threshold=threshold)
for field, top in ((100, 30.0), (200, 50.0)):
    phi = field * 1e5 / field_unit
    bent[field] = simulate(phi, N, 2800, 800, 50 + field, alpha=alpha,
                           energy_top=top, threshold=threshold)
assert parabolic[50]["v"] < parabolic[100]["v"] < parabolic[200]["v"]
assert main["v"] / parabolic[200]["v"] < 1.2
assert phi_high * field_unit / (200 * 1e5) > 2.4
assert bent[200]["v"] < parabolic[200]["v"]

# Sizes of further neglected effects.
m_long, m_trans = 0.92, 0.19
m_cond = 3 / (1 / m_long + 2 / m_trans)
mean_100 = parabolic[100]["energy"] * hw
kTe_100 = 2 * mean_100 / 3
density_cm3 = 1e18
filling = (density_cm3 * 1e6 / 2
           * (2 * np.pi * const.hbar**2 / (mass * kTe_100))**1.5)
relax_length = (mean_100 - 1.5 * const.k * T) / (const.e * 100 * 1e5)

print(f"phonon energy: {hw/meV:.1f} meV; mass: {mass_ratio:.2f} m_e")
print(f"rate constant w1: {w1:.2e} 1/s; lattice temperature: {T:.0f} K")
print(f"thermal energy kT: {const.k*T/meV:.2f} meV")
print(f"phonon occupation N: {N:.4f}; 2N+1: {c:.4f}")
print(f"tanh(hw/2kT): {1/c:.4f}; its square root: {1/np.sqrt(c):.4f}")
print(f"sqrt(hw/m), cold limit: {v_unit*to_cm:.3e} cm/s")
print(f"balance v_s at 300 K: {v_balance(T)*to_cm:.3e} cm/s")
print(f"R = 8/(3 pi): {R:.4f}; sqrt(R): {np.sqrt(R):.4f}")
print(f"kinetic v_s at 300 K: {np.sqrt(R)*v_balance(T)*to_cm:.3e} cm/s")
for temperature in (77.0, 400.0, 500.0):
    print(f"balance v_s at {temperature:.0f} K: "
          f"{v_balance(temperature)*to_cm:.3e} cm/s")
print(f"field unit (phi=1): {field_unit/1e5:.2f} kV/cm")
print(f"test field phi: {phi_high:.1f} = {phi_high*field_unit/1e5:.0f} kV/cm")
for temperature, run in high.items():
    print(f"test field, {temperature:.0f} K: simulated "
          f"{run['v']*v_unit*to_cm:.3e}, kinetic "
          f"{np.sqrt(R)*v_balance(temperature)*to_cm:.3e} cm/s")
print(f"momentum loss / force, simulated: {main['p_loss']/phi_high:.4f}")
print("energy loss / field power, simulated: "
      f"{main['net_loss']/(phi_high*main['v']):.4f}")
print(f"R simulated: {R_simulated:.4f}")
print(f"mean energy/hw: simulated {main['energy']:.2f}, "
      f"formula {1.5*Te_high:.2f}")
print(f"<E^2>/<E>^2: simulated {shape:.4f}, exponential {5/3:.4f}")
print(f"elastic b={b:.2f}: simulated {elastic_run['v']*v_unit*to_cm:.3e}, "
      f"formula {elastic_formula*v_unit*to_cm:.3e} cm/s")
print(f"elastic reduction factor: {np.sqrt(c/(c+b)):.4f}")
print(f"constant rate, phi={phi_run:.1f}: critical phi {np.sqrt(c):.4f}")
print(f"energy growth (hw*w1): simulated {growth:.3f}, "
      f"formula {growth_formula:.3f}")
print(f"constant-rate v/sqrt(hw/m): simulated {runaway['v']:.3f}, "
      f"formula {phi_run/c:.3f}")
for field, run in parabolic.items():
    print(f"{field} kV/cm parabolic: v {run['v']*v_unit*to_cm:.3e} cm/s, "
          f"mean energy {run['energy']*hw/meV:.1f} meV")
print(f"nonparabolicity: {alpha_per_eV:.2f} 1/eV")
for field, run in bent.items():
    print(f"{field} kV/cm nonparabolic: v {run['v']*v_unit*to_cm:.3e} cm/s, "
          f"mean energy {run['energy']*hw/meV:.1f} meV")
print(f"fraction above {gap_eV:.1f} eV at 200 kV/cm: parabolic "
      f"{parabolic[200]['tail']:.2e}, nonparabolic {bent[200]['tail']:.2e}")
print(f"rough masses: long {m_long:.2f}, transverse {m_trans:.2f} m_e")
print(f"conductivity mass: {m_cond:.3f} m_e; "
      f"velocity factor {np.sqrt(mass_ratio/m_cond):.3f}")
print(f"band-edge filling, one valley, {density_cm3:.0e} cm^-3, "
      f"100 kV/cm: {filling:.4f}")
print(f"heating length at 100 kV/cm: {relax_length*1e9:.1f} nm")
print("all tests passed")
```

Output:

```
phonon energy: 60.0 meV; mass: 0.30 m_e
rate constant w1: 2.00e+13 1/s; lattice temperature: 300 K
thermal energy kT: 25.85 meV
phonon occupation N: 0.1089; 2N+1: 1.2177
tanh(hw/2kT): 0.8212; its square root: 0.9062
sqrt(hw/m), cold limit: 1.876e+07 cm/s
balance v_s at 300 K: 1.700e+07 cm/s
R = 8/(3 pi): 0.8488; sqrt(R): 0.9213
kinetic v_s at 300 K: 1.566e+07 cm/s
balance v_s at 77 K: 1.875e+07 cm/s
balance v_s at 400 K: 1.571e+07 cm/s
balance v_s at 500 K: 1.455e+07 cm/s
field unit (phi=1): 63.98 kV/cm
test field phi: 8.0 = 512 kV/cm
test field, 77 K: simulated 1.722e+07, kinetic 1.728e+07 cm/s
test field, 300 K: simulated 1.541e+07, kinetic 1.566e+07 cm/s
test field, 500 K: simulated 1.326e+07, kinetic 1.341e+07 cm/s
momentum loss / force, simulated: 0.9864
energy loss / field power, simulated: 1.0035
R simulated: 0.8411
mean energy/hw: simulated 53.31, formula 52.56
<E^2>/<E>^2: simulated 1.6793, exponential 1.6667
elastic b=0.25: simulated 1.415e+07, formula 1.426e+07 cm/s
elastic reduction factor: 0.9109
constant rate, phi=2.0: critical phi 1.1035
energy growth (hw*w1): simulated 2.289, formula 2.285
constant-rate v/sqrt(hw/m): simulated 1.635, formula 1.642
50 kV/cm parabolic: v 1.186e+07 cm/s, mean energy 94.0 meV
100 kV/cm parabolic: v 1.378e+07 cm/s, mean energy 192.9 meV
200 kV/cm parabolic: v 1.502e+07 cm/s, mean energy 559.8 meV
nonparabolicity: 0.50 1/eV
100 kV/cm nonparabolic: v 1.177e+07 cm/s, mean energy 135.8 meV
200 kV/cm nonparabolic: v 1.196e+07 cm/s, mean energy 246.4 meV
fraction above 1.1 eV at 200 kV/cm: parabolic 1.20e-01, nonparabolic 2.30e-05
rough masses: long 0.92, transverse 0.19 m_e
conductivity mass: 0.258 m_e; velocity factor 1.078
band-edge filling, one valley, 1e+18 cm^-3, 100 kV/cm: 0.0219
heating length at 100 kV/cm: 15.4 nm
all tests passed
```
